# The Mott Field Drives Both Ions and Hides Where Oxide Forms

A clean aluminium surface in oxygen at room temperature soon carries an oxide film, whose growth becomes very slow at a thickness of a nanometre or two. Ordinary thermal diffusion is far too slow to build it. What helps the ions is a field: electrons cross the film from the metal to adsorbed oxygen, the outer face becomes negative, and a voltage of order one volt stands across a nanometre or two. Suppose that the measured thickness follows the resulting growth law well. Has the new oxide formed at the outer face or against the metal?

A tempting answer is "at the outer face". The negative outer face attracts positive metal ions, they travel outward, and there they meet oxygen. A good fit to the field-driven law then seems to confirm cation transport. The first half of this is sound: the field does pull cations outward. The error is to stop there. The same field pushes oxygen anions inward, and the resulting growth law can be the same.

## One field, two forces, one sign of current

Let $x$ run from the metal at $x=0$ to the gas at $x=X$. Let the outer face lie at potential $-V$ relative to the metal, where $V>0$ is the Mott potential. If the film holds little net charge, the potential falls linearly:

$$\phi(x)=-\frac{V}{X}x,\qquad F=-\frac{d\phi}{dx}=+\frac{V}{X}.$$

The field points outward. A cation of charge $+z_ce$ feels the force $+z_ceF$, outward. An anion of charge $-z_ae$ feels $-z_aeF$, inward. Here $z_c$ and $z_a$ are positive numbers.

Let $J_c$ be the number of cations moving outward per area and time, and $J_a$ the number of anions moving inward. The electric current density, counted positive outward, is

$$j=(+z_ce)(+J_c)+(-z_ae)(-J_a)=z_ceJ_c+z_aeJ_a .$$

The two minus signs of the anion cancel, so the contributions add. Whether an ion moves appreciably depends on its barrier; the field favours both motions but does not make both ions mobile.

## Where the atoms end up

Take a compact oxide M$_m$O$_n$ with volume $\Omega$ per formula unit, and assume that it stays stoichiometric and loses nothing by dissolution or evaporation. Draw a plane fixed to the oxide.

On the gas side of the plane, metal atoms can come only through the plane. In time $dt$ their number per area rises by $J_c\,dt$. Oxygen is available from the gas, so these cations make $J_c\,dt/m$ formula units. On the metal side, oxygen can come only through the plane. Its number rises by $J_a\,dt$, and with metal available this makes $J_a\,dt/n$ formula units. Hence

$$\frac{dX_{\rm out}}{dt}=\frac{\Omega J_c}{m},\qquad \frac{dX_{\rm in}}{dt}=\frac{\Omega J_a}{n}.$$

Cations build oxide at the oxide/gas interface, anions at the metal/oxide interface. Neutrality of the formula unit requires $mz_c=nz_a\equiv Q$. Therefore $1/m=z_c/Q$ and $1/n=z_a/Q$, and the total growth rate is

$$\frac{dX}{dt}=\frac{\Omega}{Qe}\left(z_ceJ_c+z_aeJ_a\right)=\frac{\Omega j}{Qe}.$$

Only the total ionic current remains. Weighing the sample does not help: each new formula unit takes up $n$ oxygen atoms and consumes $m$ metal atoms, whichever ion crossed the film.

## Why the growth law does not name the carrier

An ion must hop over a barrier $W$. Let $b$ be half the jump length, the distance from a well to the top of the barrier. For a hop along the force the field does work $zeFb$ on the way up, so to first order in the field the barrier becomes $W-zeFb$. This holds for either ion in its own favoured direction.

Suppose that entry into the film is the slow step, with $N$ entry sites per area and $\nu$ attempts per second. Neglecting reverse hops, a cation flux is

$$J_c=N\nu\,\exp\left[-\frac{W-z_ceb_cV/X}{k_BT}\right].$$

Multiplication by $\Omega/m$ gives

$$\frac{dX}{dt}=A\exp\left[-\frac{W-z_ceb_cV/X}{k_BT}\right],\qquad A=\frac{N\nu\Omega}{m}.$$

For anions, $z_cb_c$ is replaced by $z_ab_a$, and $m$ by $n$. Growth curves at several temperatures can yield $A$, $W$ and the product $zbV$. They do not yield $z$ and $b$ separately, still less the sign of the charge. An anion with the same $A$ and $W$ and with

$$b_a=\frac{z_c}{z_a}b_c$$

gives the same curve at every temperature.

If both ions move, their rates add. Give each ion the other's $A$, $W$ and $zb$, and the sum is unchanged. Even a curve that clearly needs two terms does not say which term belongs to which ion. Independent knowledge of the jump lengths, barriers or prefactors could break the tie; the growth curve alone does not.

Nor does the slow step locate the new oxide. A cation may be held up on entering the film at the metal, yet it forms oxide at the gas side. For an anion held up on entering from the gas side, the places are exchanged.

## The same film grown three ways

Take round values in the rough regime of thin oxide on aluminium: $V=1.5$ V, $W=1.5$ eV, $b_c=0.15$ nm, $T=300$ K and a starting thickness of 1 nm. For Al$_2$O$_3$, $z_c=3$, $z_a=2$ and $Q=6$. A rough density of 3.1 g/cm³ gives $\Omega=0.0546$ nm³. With $N=10$ nm$^{-2}$ and $\nu=10^{13}$ s$^{-1}$,

$$A=\frac{10\times10^{13}\times0.0546}{2}=2.73\times10^{12}\ \text{nm/s}.$$

Integrating the cation law numerically gives 1.03 nm after 1 s, 1.33 nm after $10^3$ s and 1.68 nm after $10^5$ s. The rate has then fallen to about $10^{-6}$ nm/s.

Now treat cation curves calculated at 280, 300 and 320 K as data, and fit them by least squares with an anion law, leaving $A$, $W$ and $b_a$ free. The fit returns $W=1.500$ eV, the same $A$, and $b_a=0.225$ nm, which is $3\times0.15/2$. Equal $A$ requires $N\nu$ for the anion to be $n/m=3/2$ times that for the cation, a modest change in a quantity known only roughly. The matched jump, $2b_a=0.45$ nm, is however longer than the oxygen spacing of roughly 0.3 nm in such an oxide. The match shows what the curve alone leaves open; it is not a realistic model of oxygen hopping in alumina.

A third film has both carriers, with cations supplying 0.4 of the current throughout. At $10^5$ s all three films are 1.68 nm thick, having gained 0.68 nm. The new oxide lies in different places:

| Carrier | New oxide at gas side | New oxide at metal side |
|---|---:|---:|
| Cations | 0.68 nm | 0 |
| Both, cation share 0.4 | 0.27 nm | 0.41 nm |
| Anions | 0 | 0.68 nm |

The barriers show the symmetry of the forces. At the final thickness $F=1.5/1.68=0.892$ V/nm, or 8.9 MV/cm. The work on a cation is $3\times0.15\times0.892=0.40$ eV. In a cosine-shaped energy landscape, the barriers found numerically are 1.12 eV outward and 1.92 eV inward for the cation. For the matched anion they are 1.92 eV outward and 1.12 eV inward.

## What a marker adds

Place a thin, inert, immobile marker on the outer face before further growth. It makes the plane of the atom balance visible. Define the cation share of the ionic current as $t_c=z_ceJ_c/j$. Since $1/m=z_c/Q$,

$$dX_{\rm out}=\frac{\Omega z_cJ_c}{Q}dt=t_c\frac{\Omega j}{Qe}dt=t_c\,dX.$$

The oxide above the marker is therefore $\int t_c\,dX$. If $t_c$ is constant, this is $t_c\Delta X$, and the new oxide below is $(1-t_c)\Delta X$. A marker left on the surface means anion transport; one buried under all the new oxide means cation transport.

The share need not be constant. For two carriers obeying the law above,

$$\frac{t_c}{1-t_c}=\frac{A_c}{A_a}\exp\left[\frac{W_a-W_c+(z_cb_c-z_ab_a)eV/X}{k_BT}\right].$$

If $z_cb_c$ and $z_ab_a$ differ, the share changes as the film thickens and the field falls. The marker then gives the average over the thickness gained.

A random-hopping simulation shows the balance at work. Its film is a row of cells, each holding one ion of charge $+2e$ and one of charge $-2e$. Hops along the electric force are favoured by $e^3$ and opposed hops reduced by $e^{-3}$, where this $e$ is the base of natural logarithms. The slow hops that create new cells have base rates in the ratio 0.4 to 0.6 for cations and anions. In 200 runs, 939 new layers formed above the marker and 1467 below, a share of 0.39 above; counting noise is about 0.01. With the field reversed, and each run given the mean duration of the forward runs, only one new layer was present at the end, counted over all the runs; any others that formed had dissolved again. Reversal hinders both ions, so it does not tell them apart either.

## How far the example can be trusted

A marker shift of 0.27 nm is about an atomic spacing and hard to read. Thick anodic films, in which an external supply maintains the field, are better suited. For 100 nm of new alumina the ionic charge is $Qe\Delta X/\Omega=176$ mC/cm², whichever ion carries it. At 8.9 MV/cm the voltage across it is 89 V. This is close to the roughly one nanometre per volt familiar for dense anodic alumina, in which both ions move and a cation share near 0.4 is a rough typical value. The marker would then lie under 40 nm of oxide. Only the field is comparable, however. With the thin-film values of $A$, $W$ and $b_c$ used above, the current at this field would be 1.7 nA/cm², and 100 nm would take about three years. Practical anodising is far faster, so those values do not carry over to it.

Real anodising can break the assumption of no loss. If a fraction $f$ of the ionic charge is carried by cations that escape into the electrolyte, the oxide formed is proportional to $1-f$ and the part above the marker to $t_c-f$. The apparent share is $(t_c-f)/(1-f)$, which is too low by $f(1-t_c)/(1-f)$.

For the thin film, the weakest part is the beginning. The initial field, 15 MV/cm, is 1.5 times a rough bulk breakdown strength of 10 MV/cm, so the early growth is a model regime. The final field is 0.89 of that strength. The linear lowering of the barrier is also approximate: as the field tilts a cosine landscape, the well and the barrier top move towards each other, and the ion gains less work between them. The climb in the cosine itself also becomes slightly lower, which makes up for half of this loss. At the end the net effect raises the barrier by 0.022 eV and divides the rate by 2.3. Including the leading correction throughout changes the final thickness from 1.68 to 1.58 nm. Reverse hops are negligible, with a rate ratio of $3\times10^{-14}$ at the end.

The electrons must also keep pace. Take a flat tunnel barrier with a rough mean height of 2 eV, for which the wave function decays at $\kappa=7.25$ nm$^{-1}$, and estimate the available current as $eN\nu\exp(-2\kappa X)$. At the final thickness it is about 40 mA/cm², against an ionic current of 1.7 nA/cm². The Mott field raises the electron barrier outward by $eV$; if 2 eV is instead its height at the metal, the estimate drops to about 0.7 mA/cm², still far above the ionic current. A constant $V$ is then reasonable at this thickness, though on these estimates the margin is gone near 3 nm.

Trapped charge is more serious. With a rough relative permittivity of 9, the final field corresponds to 0.44 surface electrons per nm². A sheet of only 0.015 trapped Al$^{3+}$ ions per nm², about one per 70 nm², would make the field jump by a tenth. Such charge changes the growth curve: at fixed $V$, this sheet placed mid-film roughly halves cation entry at the metal and roughly doubles anion entry at the gas side. A negative sheet does the opposite, so the curve still does not name the carrier unless the sign and position of the trapped charge are known. It does not change the atom balance at the marker, provided that the film remains compact and nearly stoichiometric.
